# Why the Hartree-Fock Density Has No First-Order Correlation Correction: a numerical check

```python
"""
Result under test: with H(lam) = F + lam*W, W = H - F, and F the converged
Hartree-Fock (HF) operator, the one-electron density matrix has no term linear
in lam. Its quadratic term has an occupied-occupied and an empty-empty block
made of squared first-order doubles t, and an occupied-empty block equal to
the second-order singles s.
Symbols: psi1, psi2 = first- and second-order states; E1, E2 = energies of
first and second order; gamma = spin-summed density matrix in the orbital basis.
System: LiH, 6-31G, all determinants with two electrons of each spin.
Atomic units.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from pyscf import gto, scf, dft
from pyscf.fci import direct_spin1, cistring

R = 3.0
mol = gto.M(atom=[["H", (0, 0, 0)], ["Li", (0, 0, R)]], unit="Bohr",
            basis="6-31g", verbose=0)
S = mol.intor("int1e_ovlp")
Z_AO = mol.intor("int1e_r")[2]
ERI_AO = mol.intor("int2e")
HCORE = scf.hf.get_hcore(mol)
NORB, NOCC, NELEC = S.shape[0], 2, (2, 2)
OCC_LISTS = np.array(cistring.gen_occslst(range(NORB), NOCC))
STRING_LEVEL = (OCC_LISTS >= NOCC).sum(axis=1)
LEVEL = STRING_LEVEL[:, None] + STRING_LEVEL[None, :]
DEBYE = (constants.e * constants.physical_constants["Bohr radius"][0]
         / (1e-21 / constants.c))


def operator(one_body, eri):
    """Return a function applying one_body + electron repulsion to a CI array."""
    merged = direct_spin1.absorb_h1e(one_body, eri, NORB, NELEC, 0.5)
    return lambda c: direct_spin1.contract_2e(merged, c, NORB, NELEC)


def transition(bra, ket):
    """<bra|a+_p a_q|ket> plus its transpose, summed over spin."""
    d = direct_spin1.trans_rdm1(bra, ket, NORB, NELEC)
    return d + d.T


def series(h0_ao, w_ao):
    """Perturbation series for H0 = h0_ao, W = w_ao + electron repulsion."""
    eps, C = eigh(h0_ao, S)
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", ERI_AO, C, C, C, C, optimize=True)
    apply_w = operator(C.T @ w_ao @ C, eri)
    e_string = eps[OCC_LISTS].sum(axis=1)
    h0 = e_string[:, None] + e_string[None, :]
    gap = h0[0, 0] - h0
    gap[0, 0] = 1.0

    def resolvent(x):
        y = x / gap
        y[0, 0] = 0.0
        return y

    phi0 = np.zeros_like(h0)
    phi0[0, 0] = 1.0
    w_phi = apply_w(phi0)
    psi1 = resolvent(w_phi)
    E1, E2 = w_phi[0, 0], np.sum(w_phi * psi1)
    psi2 = resolvent(apply_w(psi1) - E1 * psi1)
    return SimpleNamespace(eps=eps, C=C, eri=eri, apply_w=apply_w, h0=h0,
                           resolvent=resolvent, phi0=phi0, psi1=psi1,
                           psi2=psi2, E0=h0[0, 0], E1=E1, E2=E2)


def solve_hf(field=0.0, guess=None):
    """Converged RHF with field*z added to the one-electron Hamiltonian."""
    m = scf.RHF(mol)
    h = HCORE + field * Z_AO
    m.get_hcore = lambda *args: h
    m.conv_tol, m.conv_tol_grad, m.max_cycle = 1e-13, 1e-9, 100
    m.kernel(dm0=guess)
    assert m.converged
    return m, np.asarray(m.get_fock()), h


mf, F, _ = solve_hf()
hf = series(F, HCORE - F)
C, eps = hf.C, hf.eps
z_mo = C.T @ Z_AO @ C
gamma0 = np.diag([2.0] * NOCC + [0.0] * (NORB - NOCC))
assert eps[NOCC] > eps[NOCC - 1]
assert abs(hf.E0 + hf.E1 + mol.energy_nuc() - mf.e_tot) < 1e-9


def electronic_dipole(gamma):
    return -np.sum(gamma * z_mo)


# Spin-orbital formulas: spins alternate, the four occupied ones come first.
orb = np.repeat(np.arange(NORB), 2)
spin = np.tile([0, 1], NORB)
same = (spin[:, None] == spin[None, :]).astype(float)
chem = hf.eri[np.ix_(orb, orb, orb, orb)] * same[:, :, None, None] * same
phys = chem.transpose(0, 2, 1, 3)
anti = phys - phys.transpose(0, 1, 3, 2)
o, v = slice(0, 2 * NOCC), slice(2 * NOCC, None)
eo, ev = eps[orb][o], eps[orb][v]
den2 = (eo[:, None, None, None] + eo[None, :, None, None]
        - ev[None, None, :, None] - ev[None, None, None, :])
t = anti[o, o, v, v] / den2
particle_term = 0.5 * np.einsum("ajbc,ijbc->ia", anti[v, o, v, v], t)
hole_term = -0.5 * np.einsum("jkib,jkab->ia", anti[o, o, o, v], t)
den1 = eo[:, None] - ev[None, :]
s = (particle_term + hole_term) / den1
g_d, g_s = np.zeros((2 * NORB,) * 2), np.zeros((2 * NORB,) * 2)
g_d[o, o] = -0.5 * np.einsum("ikab,jkab->ij", t, t)
g_d[v, v] = 0.5 * np.einsum("ijac,ijbc->ab", t, t)
g_s[o, v], g_s[v, o] = s, s.T


def spin_sum(g):
    return g[::2, ::2] + g[1::2, 1::2]


gamma_d, gamma_s = spin_sum(g_d), spin_sum(g_s)
gamma2 = gamma_d + gamma_s

# Determinant-space definitions against the spin-orbital formulas.
norm1 = np.sum(hf.psi1 ** 2)
det_d = (direct_spin1.make_rdm1(hf.psi1, NORB, NELEC) - norm1 * gamma0)
det_s = transition(hf.phi0, hf.psi2)
first_order = transition(hf.phi0, hf.psi1)
weights1 = [np.sum(hf.psi1[LEVEL == n] ** 2) for n in range(1, 5)]
weights2 = [np.sum(hf.psi2[LEVEL == n] ** 2) for n in range(1, 5)]
assert np.abs(first_order).max() < 1e-7
assert weights1[0] < 1e-14 and weights1[2] + weights1[3] < 1e-20
assert np.abs(det_d - gamma_d).max() < 1e-7
assert np.abs(det_s - gamma_s).max() < 1e-7
no_singles = np.where(LEVEL == 1, 0.0, hf.psi2)
assert np.abs(transition(hf.phi0, no_singles)).max() < 1e-12
assert abs(0.25 * np.sum(anti[o, o, v, v] * t) - hf.E2) < 1e-9
assert abs(-0.5 * np.einsum("ijij->", anti[o, o, o, o]) - hf.E1) < 1e-8
promoted = np.trace(gamma_d[NOCC:, NOCC:])
assert abs(promoted - 2 * norm1) < 1e-9 and abs(np.trace(gamma2)) < 1e-10

# Eigenstates of H(lam), found by iteration to self-consistency.
apply_vee = operator(np.zeros((NORB, NORB)), hf.eri)


def coupled_state(lam):
    c = hf.phi0.copy()
    for _ in range(500):
        wc = lam * hf.apply_w(c)
        new = hf.phi0 + hf.resolvent(wc - wc[0, 0] * c)
        change = np.abs(new - c).max()
        c = new
        if change < 1e-15:
            break
    hc = hf.h0 * c + lam * hf.apply_w(c)
    assert np.abs(hc - hc[0, 0] * c).max() < 1e-11
    norm = np.sum(c * c)
    return (direct_spin1.make_rdm1(c, NORB, NELEC) / norm,
            np.sum(c * apply_vee(c)) / norm)


lambdas = (0.01, 0.02, 0.1, 0.25)
states = {x: coupled_state(x) for x in lambdas + (-0.01, -0.02)}


def slope(k, x):
    return (states[x][k] - states[-x][k]) / (2 * x)


def half_curvature(x):
    return (states[x][0] + states[-x][0] - 2 * gamma0) / (2 * x * x)


fd_first = (4 * slope(0, 0.01) - slope(0, 0.02)) / 3
fd_second = (4 * half_curvature(0.01) - half_curvature(0.02)) / 3
vee_slope = (4 * slope(1, 0.01) - slope(1, 0.02)) / 3
assert np.abs(fd_first).max() < 1e-7
assert np.abs(fd_second - gamma2).max() < 1e-6
assert abs(vee_slope - 2 * hf.E2) < 1e-6

# Full CI at lam = 1.
e_fci, c_fci = direct_spin1.kernel(C.T @ HCORE @ C, hf.eri, NORB, NELEC,
                                   conv_tol=1e-13, max_cycle=200)
gamma_fci = direct_spin1.make_rdm1(c_fci, NORB, NELEC)
mu_hf = 3 * R + electronic_dipole(gamma0)
mu_d, mu_s = electronic_dipole(gamma_d), electronic_dipole(gamma_s)
mu_fci = 3 * R + electronic_dipole(gamma_fci)

# Field added to F with W fixed; then HF solved anew in the field.
step = 2e-4
plus, minus = (series(F + x * Z_AO, HCORE - F) for x in (step, -step))
dE1 = -(plus.E1 - minus.E1) / (2 * step)
dE2 = -(plus.E2 - minus.E2) / (2 * step)
assert abs(dE1) < 1e-5 and abs(dE2 - mu_d - mu_s) < 1e-5
relaxed = []
for x in (1e-3, -1e-3):
    _, F_x, h_x = solve_hf(x, mf.make_rdm1())
    relaxed.append(series(F_x, h_x - F_x).E2)
mu_relaxed = -(relaxed[0] - relaxed[1]) / 2e-3
assert abs(mu_relaxed - dE2) > 1e-4

# Counterexample: a Kohn-Sham (PBE) zeroth-order Hamiltonian.
ks_mf = dft.RKS(mol)
ks_mf.xc, ks_mf.conv_tol = "PBE", 1e-11
ks_mf.kernel()
assert ks_mf.converged
F_ks = np.asarray(ks_mf.get_fock())
ks = series(F_ks, HCORE - F_ks)
ks_first = transition(ks.phi0, ks.psi1)
dm_ks = 2 * ks.C[:, :NOCC] @ ks.C[:, :NOCC].T
f_ks = ks.C.T @ (HCORE + np.asarray(mf.get_veff(mol, dm_ks))) @ ks.C
ks_formula = 2 * f_ks[:NOCC, NOCC:] / (ks.eps[:NOCC, None] - ks.eps[None, NOCC:])
assert np.abs(ks_first[:NOCC, NOCC:] - ks_formula).max() < 1e-8
assert np.abs(ks_formula).max() > 1e-3
z_ks = ks.C.T @ Z_AO @ ks.C
mu_ks0 = 3 * R - np.sum(dm_ks * Z_AO)
mu_ks1 = -np.sum(ks_first * z_ks)

# Density at three points on the axis.
points = np.array([[0, 0, 0], [0, 0, R / 2], [0, 0, R]], dtype=float)
phi = mol.eval_gto("GTOval", points) @ C
n0, n_d, n_s = (np.einsum("xp,pq,xq->x", phi, g, phi)
                for g in (gamma0, gamma_d, gamma_s))

print(f"LiH 6-31G, separation {R:.1f} bohr; H at z=0, Li at z={R:.1f} bohr")
print(f"spatial orbitals {NORB}, determinants {hf.phi0.size}")
print("occupied levels (hartree):", np.round(eps[:NOCC], 5))
print(f"lowest empty level {eps[NOCC]:.5f} hartree")
print(f"E0 {hf.E0:.6f}, E1 {hf.E1:.6f}, nuclear {mol.energy_nuc():.6f} hartree")
print(f"HF total energy {mf.e_tot:.6f} hartree")
print(f"E2 {hf.E2:.6f} hartree")
print(f"full CI total energy {e_fci + mol.energy_nuc():.6f} hartree")
i, j, a, b = np.unravel_index(np.abs(t).argmax(), t.shape)
print("largest doubles amplitude (sign independent of orbital phases):")
print(f"  spatial orbitals {i//2+1},{j//2+1} -> {a//2+NOCC+1},{b//2+NOCC+1}")
print(f"  integral {anti[o, o, v, v][i, j, a, b]:.6f} hartree,"
      f" denominator {den2[i, j, a, b]:.6f} hartree, t {t[i, j, a, b]:.6f}")
i, a = np.unravel_index(np.abs(s).argmax(), s.shape)
print("largest second-order singles amplitude (sign: orbital phases):")
print(f"  spatial orbital {i//2+1} -> {a//2+NOCC+1}")
print(f"  <aj||bc> term {particle_term[i, a]:.6f} hartree,"
      f" <jk||ib> term {hole_term[i, a]:.6f} hartree")
print(f"  denominator {den1[i, a]:.6f} hartree, s {s[i, a]:.6f}")
print("squared norms by excitation level 1,2,3,4:")
print("  psi1:", " ".join(f"{x:.3e}" for x in weights1))
print("  psi2:", " ".join(f"{x:.3e}" for x in weights2))
print(f"electrons promoted at second order {promoted:.6f}")
print(f"max |first-order gamma|, determinants {np.abs(first_order).max():.1e}")
print(f"max |first-order gamma|, finite diff. {np.abs(fd_first).max():.1e}")
print(f"max |second-order gamma| {np.abs(gamma2).max():.6f}")
print(f"max deviation formula - finite diff. {np.abs(fd_second-gamma2).max():.1e}")
print(f"d<Vee>/dlam at 0: {vee_slope:.6f} hartree; 2*E2 {2*hf.E2:.6f} hartree")
print("dipole along z, from H to Li (e*bohr):")
print(f"  HF {mu_hf:.5f} = {mu_hf*DEBYE:.4f} debye")
print(f"  second-order doubles part {mu_d:+.5f}")
print(f"  second-order singles part {mu_s:+.5f}")
print(f"  HF + second order {mu_hf+mu_d+mu_s:.5f}"
      f" = {(mu_hf+mu_d+mu_s)*DEBYE:.4f} debye")
print(f"  full CI {mu_fci:.5f} = {mu_fci*DEBYE:.4f} debye")
print("lam, dipole change (e*bohr), dipole change / lam^2 (e*bohr):")
for x in lambdas:
    change = electronic_dipole(states[x][0] - gamma0)
    print(f"  {x:.2f} {change:+.4e} {change/x**2:+.5f}")
print(f"  1.00 {mu_fci-mu_hf:+.4e} {mu_fci-mu_hf:+.5f}")
print("field derivatives, as dipoles (e*bohr):")
print(f"  F fixed: from E1 {dE1:+.1e}, from E2 {dE2:+.5f}")
print(f"  HF re-solved in field: from E2 {mu_relaxed:+.5f}")
print("density (bohr^-3): z (bohr), HF, doubles part, singles part:")
for k in range(3):
    print(f"  {points[k, 2]:.1f} {n0[k]:.6f} {n_d[k]:+.6f} {n_s[k]:+.6f}")
print(f"PBE reference: dipole {mu_ks0:.5f}, first-order change"
      f" {mu_ks1:+.5f} e*bohr")
print(f"PBE reference: max |first-order gamma| {np.abs(ks_first).max():.6f}")
print("done: every assertion held")
```

It prints:

```
LiH 6-31G, separation 3.0 bohr; H at z=0, Li at z=3.0 bohr
spatial orbitals 11, determinants 3025
occupied levels (hartree): [-2.45277 -0.30113]
lowest empty level 0.00954 hartree
E0 -5.507791, E1 -3.471387, nuclear 1.000000 hartree
HF total energy -7.979178 hartree
E2 -0.012586 hartree
full CI total energy -7.998142 hartree
largest doubles amplitude (sign independent of orbital phases):
  spatial orbitals 2,2 -> 10,10
  integral 0.052311 hartree, denominator -1.325605 hartree, t -0.039462
largest second-order singles amplitude (sign: orbital phases):
  spatial orbital 2 -> 3
  <aj||bc> term -0.000989 hartree, <jk||ib> term 0.003971 hartree
  denominator -0.310666 hartree, s -0.009601
squared norms by excitation level 1,2,3,4:
  psi1: 1.393e-19 8.395e-03 0.000e+00 0.000e+00
  psi2: 3.283e-04 9.371e-04 1.169e-06 2.337e-07
electrons promoted at second order 0.016789
max |first-order gamma|, determinants 5.2e-10
max |first-order gamma|, finite diff. 8.6e-10
max |second-order gamma| 0.019201
max deviation formula - finite diff. 4.8e-10
d<Vee>/dlam at 0: -0.025171 hartree; 2*E2 -0.025171 hartree
dipole along z, from H to Li (e*bohr):
  HF 2.32638 = 5.9131 debye
  second-order doubles part -0.01420
  second-order singles part -0.03795
  HF + second order 2.27423 = 5.7805 debye
  full CI 2.16106 = 5.4929 debye
lam, dipole change (e*bohr), dipole change / lam^2 (e*bohr):
  0.01 -5.2504e-06 -0.05250
  0.02 -2.1146e-05 -0.05286
  0.10 -5.5931e-04 -0.05593
  0.25 -3.9223e-03 -0.06276
  1.00 -1.6532e-01 -0.16532
field derivatives, as dipoles (e*bohr):
  F fixed: from E1 -8.5e-07, from E2 -0.05215
  HF re-solved in field: from E2 -0.07707
density (bohr^-3): z (bohr), HF, doubles part, singles part:
  0.0 0.331904 +0.005064 +0.005793
  1.5 0.037038 -0.000263 -0.000228
  3.0 12.920785 -0.001118 +0.001694
PBE reference: dipole 2.15401, first-order change +0.29512 e*bohr
PBE reference: max |first-order gamma| 0.153308
done: every assertion held
```
